# Thermal Healing Length of a Monolayer on an Oxide

## 1. What dimensions decide

A monolayer lying on an oxidised wafer conducts heat along its plane and loses it downward through the oxide. For a film of thickness \(t\) and in-plane conductivity \(k\), the conduction is measured by the sheet conductance \(K=kt\), in W/K. The loss is measured by a resistance \(R\) for unit area, in m²K/W. If these two quantities govern the return to equilibrium, the healing length has the form \(K^aR^b\). Cancelling W/K requires \(a=b\), and the remaining unit \(\mathrm m^{2b}\) is a length for \(b=1/2\). Hence

\[
L_H=C\sqrt{KR},
\]

with a pure number \(C\), which the energy balance will show to be 1 for exponential decay.

The argument also shows where the result may fail. An oxide of thickness \(d\) and conductivity \(k_{ox}\) brings two further lengths, \(d\) and \(K/k_{ox}\). If heat spreads sideways in the oxide, these enter separately, and dimensions no longer fix the answer. The local law is derived first, then the oxide is treated in full.

## 2. Energy balance in the film

Let \(x\) run along the film and let \(\theta=T-T_0\) be the temperature above the heat sink under the oxide. The assumptions are:

- steady state, Fourier conduction and constant properties;
- a film much wider than the healing length, so that \(\theta\) depends on \(x\) alone;
- one temperature across the film thickness, and no loss from its top face;
- an isothermal sink.

Per unit width, the film carries the heat current \(J=-K\theta'\). With heating \(p\) per area, the balance of a strip between \(x\) and \(x+dx\) is

\[
J(x)+p\,dx=J(x+dx)+\frac{\theta}{R}\,dx .
\]

Since \(J(x+dx)-J(x)=J'dx=-K\theta''dx\), this becomes

\[
K\theta''-\frac{\theta}{R}+p=0. \tag{1}
\]

To find \(R\), suppose that heat crosses the oxide vertically. The film-oxide interface has conductance \(G\) per area, and the top of the oxide is at \(\theta_s\). The same flux \(j\) crosses both layers:

\[
j=G(\theta-\theta_s)=\frac{k_{ox}}{d}\theta_s .
\]

Thus \(\theta-\theta_s=j/G\) and \(\theta_s=jd/k_{ox}\). Adding them gives \(\theta=jR\) with

\[
R=\frac1G+R_{ox},\qquad R_{ox}=\frac{d}{k_{ox}}. \tag{2}
\]

## 3. The local healing length

Where \(p=0\), the trial function \(e^{sx}\) in (1) gives \(Ks^2=1/R\), so \(s=\pm1/\sqrt{KR}\). Therefore

\[
\boxed{L_H=\sqrt{KR}=\sqrt{kt\left(\frac1G+\frac{d}{k_{ox}}\right)}} \tag{3}
\]

and \(C=1\). A long film held at \(\theta_0\) at \(x=0\) follows \(\theta=\theta_0e^{-x/L_H}\). Over one healing length the in-plane conductance per width, \(K/L_H\), equals the loss conductance per width, \(L_H/R\). That equality is the competition expressed by (3).

The heat entering this long film per width is

\[
-K\theta'(0)=\frac{K}{L_H}\theta_0=\sqrt{\frac KR}\,\theta_0, \tag{4}
\]

a result needed later for metal contacts.

The influence of the interface follows from \(\ln L_H=\tfrac12\ln K+\tfrac12\ln R\). Since \(dR/d\ln G=-1/G\),

\[
\frac{d\ln L_H}{d\ln G}=-\frac{1/G}{2R}.
\]

The slope approaches \(-1/2\) when the interface dominates \(R\), and zero when the oxide dominates.

## 4. A heated channel between contacts

Let a channel of length \(\ell\), centred at \(x=0\), be heated uniformly. A constant solution of (1) is \(pR\), the plateau far from any contact. Adding the even homogeneous solution gives

\[
\theta=pR\left[1-B\cosh\frac{x}{L_H}\right].
\]

Put \(u=\ell/(2L_H)\). Contacts at the sink temperature require \(\theta(\pm\ell/2)=0\), hence \(B=1/\cosh u\).

The mean of \(\cosh(x/L_H)\) over the channel is

\[
\frac1\ell\int_{-\ell/2}^{\ell/2}\cosh\frac{x}{L_H}\,dx
=\frac{2L_H}{\ell}\sinh u=\frac{\sinh u}{u},
\]

so the mean rise is

\[
\bar\theta=pR\left(1-\frac{\tanh u}{u}\right). \tag{5}
\]

The loss through the oxide per width is \(\ell\bar\theta/R\), out of the total \(p\ell\). The contacts take the remaining fraction, \(1-\bar\theta/(pR)=\tanh u/u\).

Two limits show what the healing length does.

- **Short channel, \(u\ll1\).** Here \(\tanh u/u\simeq1-u^2/3\), so \(\bar\theta\simeq pRu^2/3\). With \(u^2=\ell^2/(4KR)\) this is \(p\ell^2/(12K)\). The oxide has dropped out, and the contacts cool the channel.
- **Long channel, \(u\gg1\).** Here \(\tanh u\to1\) and \(\bar\theta\simeq pR(1-2L_H/\ell)\). Each contact cools a margin of effective width \(L_H\).

If each contact has a thermal resistance \(r\), defined for unit width, the condition at \(x=\ell/2\) is \(-K\theta'=\theta/r\). Inserting the solution and cancelling \(pR\),

\[
\frac{K}{L_H}B\sinh u=\frac{1-B\cosh u}{r}.
\]

Multiplying by \(r\), collecting \(B\), and using \(K/L_H=\sqrt{K/R}\),

\[
B=\frac{1}{\cosh u+r\sqrt{K/R}\,\sinh u},\qquad
\bar\theta=pR\left(1-B\frac{\sinh u}{u}\right). \tag{6}
\]

## 5. Sideways heat flow in the oxide

Equation (2) assumed vertical flow. To remove that assumption, let the film temperature vary as \(\cos qx\), and let \(z\) be the depth below the oxide surface. In the oxide, Laplace's equation with \(\theta=0\) at \(z=d\) has the solution

\[
\theta_{ox}=A\cos(qx)\frac{\sinh q(d-z)}{\sinh qd}.
\]

Its downward flux at the surface is \(-k_{ox}\partial_z\theta_{ox}=k_{ox}q\coth(qd)\,A\cos qx\). The oxide resistance at wavenumber \(q\) is therefore \(\tanh(qd)/(k_{ox}q)\). It is in series with the interface, so the loss conductance is

\[
g(q)=\left[\frac1G+\frac{\tanh qd}{k_{ox}q}\right]^{-1}. \tag{7}
\]

For \(qd\to0\), \(\tanh(qd)/q\to d\) and \(g\to1/R\), which recovers the local law.

A line source of power \(P'\) per width has the spectrum \(P'\delta(x)=(P'/\pi)\int_0^\infty\cos(qx)\,dq\). Each component obeys \([Kq^2+g(q)]\theta_q=p_q\), so

\[
\theta(x)=\frac{P'}{\pi}\int_0^\infty\frac{\cos qx}{Kq^2+g(q)}\,dq. \tag{8}
\]

### The true decay length

The decay at \(x>0\) comes from zeros of the denominator at \(q=i\kappa\). There \(q^2=-\kappa^2\) and \(\tanh(i\kappa d)=i\tan\kappa d\), which gives

\[
K\kappa^2\left[\frac1G+\frac{\tan\kappa d}{k_{ox}\kappa}\right]=1. \tag{9}
\]

Could \(\kappa\) be complex? A mode \(e^{-\kappa x}\) has a film amplitude \(\Theta\) and an oxide profile \(\phi(z)\) with \(\phi''=-\kappa^2\phi\) and \(\phi(d)=0\). The film balance is \(K\kappa^2\Theta=G(\Theta-\phi_0)\), with \(\phi_0=\phi(0)\), and the interface flux is \(-k_{ox}\phi'(0)=G(\Theta-\phi_0)\). Multiply the film balance by \(\Theta^*\) and the oxide equation by \(k_{ox}\phi^*\). Integrating the latter by parts and adding the two gives

\[
\kappa^2\left[K|\Theta|^2+k_{ox}\!\int_0^d\!|\phi|^2dz\right]
=G|\Theta-\phi_0|^2+k_{ox}\!\int_0^d\!|\phi'|^2dz .
\]

Both sides are positive, so \(\kappa^2\) is real and positive. The modes decay without oscillation.

On \(0<\kappa<\pi/(2d)\), the left side of (9) is the sum of \(K\kappa^2/G\) and \((K/k_{ox})\kappa\tan\kappa d\). Both increase, and the sum runs from zero to infinity. There is thus one root in this interval. It is the smallest positive root and sets the far-field length \(L=1/\kappa\).

Two bounds follow. The interval gives \(L>2d/\pi\). Since \(\tan y>y\) for \(0<y<\pi/2\), the left side of (9) exceeds \(K\kappa^2R\). At the root this means \(K\kappa^2R<1\), or \(L>L_H\). Sideways flow in the oxide lengthens the tail.

### When the local law holds

For small \(\kappa d\), \(\tan\kappa d\simeq\kappa d+(\kappa d)^3/3\), and (9) becomes

\[
K\kappa^2\left[R+\frac{\kappa^2d^2}{3}R_{ox}\right]\simeq1 .
\]

Multiplying by \(L^2=1/\kappa^2\), and putting \(\kappa^2\simeq1/(KR)\) in the small term,

\[
L^2\simeq L_H^2+\frac{d^2}{3}\frac{R_{ox}}{R}. \tag{10}
\]

The tail length is close to \(L_H\) only if the second term is much smaller than the first. This alone is not sufficient, because (10) assumes small \(\kappa d\): the bound \(L>2d/\pi\) rules out \(L\simeq L_H\) whenever \(L_H\) lies well below \(2d/\pi\), however small the second term is.

If the oxide dominates, \(R\simeq d/k_{ox}\), and the condition on the second term reads \(d^2/3\ll Kd/k_{ox}\), or \(d\ll3K/k_{ox}\). Oxide dominance itself needs \(d\gg k_{ox}/G\). For the true decay length to follow \(L\simeq L_H\propto\sqrt d\) therefore requires \(k_{ox}/G\ll d\ll3K/k_{ox}\), a window that may not exist.

In the opposite limit of a very thick oxide, the root approaches \(\kappa d=\pi/2\) and \(L\to2d/\pi\). The tail is then carried by the oxide, and the film has little influence on its length.

### How much of the profile has this length

Write (8) as an integral of \(e^{iqx}/(2\pi)\) over all real \(q\), and close the contour in the upper half-plane, passing between the poles. Let \(D(q)=Kq^2+g(q)\) and \(F(\kappa)=D(i\kappa)\). Then \(F'=iD'(i\kappa)\), and the residue at each root contributes

\[
P'\frac{i}{D'(i\kappa)}e^{-\kappa x}=-\frac{P'}{F'(\kappa)}e^{-\kappa x}.
\]

Let \(S\) be the bracket in (9), so that \(F=-K\kappa^2+1/S\). With \(y=\kappa d\),

\[
-F'=2K\kappa+\frac{S'}{S^2},\qquad
S'=\frac{y-\sin y\cos y}{k_{ox}\kappa^2\cos^2y}>0 .
\]

All weights are positive, so the weight of the slowest mode divided by \(\theta(0)\) is a true share. In the local law \(S'=0\), one mode has the whole weight, and \(\theta(0)=P'L_H/(2K)\).

## 6. Worked example: monolayer MoS₂ on SiO₂

The parameters are rough typical values: \(k=50\) W/m/K, \(t=0.615\) nm, \(G=15\) MW/m²/K and \(k_{ox}=1.4\) W/m/K. The oxide is 30 nm thick and rests on silicon at 300 K. Then \(K=30.75\) nW/K, and

\[
R=66.67+21.43=88.10\ \mathrm{m^2K/GW},
\]
\[
L_H=\sqrt{(30.75\times10^{-9})(88.10\times10^{-9})}\ \mathrm m
\simeq52\ \mathrm{nm}=0.052\ \mathrm{\mu m}.
\]

The interface supplies three quarters of \(R\), and the sensitivity to \(G\) is \(-66.67/(2\times88.10)=-0.378\). A 10 % rise in \(G\) shortens \(L_H\) by 3.5 %.

For sideways flow, (10) gives \(L^2\simeq2709+73=2782\) nm², so \(L\simeq52.7\) nm. The root of (9) is 52.8 nm, and the local law is good here. The next table changes the oxide thickness and holds everything else fixed.

| \(d\) (nm) | \(L_H\) (nm) | \(L\) (nm) | slow share | \(\theta(0)\)/local |
|---|---|---|---|---|
| 30 | 52.0 | 52.8 | 0.990 | 0.992 |
| 90 | 63.5 | 77.4 | 0.749 | 0.946 |
| 300 | 92.9 | 205.6 | 0.411 | 0.794 |

The slow share is the slowest mode's part of the temperature at a line source. The last column divides that temperature by the local value \(P'L_H/(2K)\). On 300 nm of oxide the local law gives less than half the true tail length, and it also overestimates the source temperature. The tail is close to its bound \(2d/\pi=191\) nm. Because the slowest mode has 41 % of the source temperature, a single exponential fitted near the source would not measure \(L\).

The window in which the true length follows \(L\simeq L_H\propto\sqrt d\) is absent for these parameters: \(k_{ox}/G=93\) nm, whereas \(3K/k_{ox}=66\) nm.

These lengths were tested against a two-dimensional finite-volume solution of film and oxide. Its decay between about \(5L\) and \(7L\) from the source gave 52.8, 77.3 and 205.6 nm, within 0.3 % of the roots.

### The channel

A channel 300 nm long and 5 µm wide carries 200 µA/µm, with 1 V across the channel itself. The heating is

\[
p=\frac{200\ \mathrm{A/m}\times1\ \mathrm V}{300\times10^{-9}\ \mathrm m}=666.7\ \mathrm{MW/m^2}.
\]

The plateau is \(pR=58.7\) K, and \(u=300/(2\times52.05)=2.88\). With ideal contacts, the middle rises by \(58.7(1-1/\cosh2.88)=52.2\) K and the mean rise is 38.5 K. The contacts take \(\tanh u/u=34.5\) % of the heat. A finite-volume solution with sideways oxide flow switched off also gives 34.5 %, and its profile agrees with the formula to within 0.1 % of the plateau.

At the same \(p\), the mean rise is 0.225 of the plateau for a 100 nm channel, 0.655 for 300 nm and 0.896 for 1000 nm. The last value agrees with the long-channel form \(1-2L_H/\ell\).

## 7. What the example leaves out

**Oxide spreading.** With sideways flow restored, the middle rises by 51.9 K and the mean by 38.3 K. Both changes are below 1 %.

**Phonon free path.** Take phonons of one free path \(\lambda=15\) nm, a rough value, with isotropic scattering in the plane. Let \(f\) be the excess phonon energy at angle \(\varphi\) to \(x\), \(\mu=\cos\varphi\), and \(\bar f\) its angular mean. If \(a\) is the loss rate divided by the scattering rate,

\[
\lambda\mu f'=\bar f-(1+a)f .
\]

For decay as \(e^{-sx/\lambda}\), \(f=\bar f/(1+a-s\mu)\). Averaging over angle gives \(1=1/\sqrt{(1+a)^2-s^2}\), hence \(s^2=2a+a^2\). For small \(a\) the decay must be diffusive, \(s=\lambda/L_H\), so \(a=\lambda^2/(2L_H^2)\). The decay length is

\[
\frac{\lambda}{s}=\frac{L_H}{\sqrt{1+a/2}}\simeq51.5\ \mathrm{nm},
\]

a reduction of 1 %. The larger effect is at the contacts. A contact that emits phonons at its own temperature leaves a temperature slip in the film, equal to the gradient times a slip length. Without loss, the film solution away from the contact is \(f\propto x/\lambda-\mu+c\), whose mean extrapolates to zero a distance \(c\lambda\) behind the contact. Requiring no net incoming excess flux, \(\int_{\mu>0}\mu(c-\mu)\,d\varphi=0\), gives the estimate \(c=\pi/4\). Solving for all incoming angles numerically gives \(c=0.818\), or 12.3 nm. Treating the slip as a contact resistance \(r=c\lambda/K\) in (6) gives an estimated mean rise of 42.3 K, 10 % above the ideal-contact value.

**Metal contacts.** A long metal contact, 50 nm thick with \(k=100\) W/m/K, is itself a film on the oxide. With the same \(R\), (4) gives \(r=\sqrt{R/K_m}\), where \(K_m\) is the metal's sheet conductance. Taken alone, with perfect thermal contact between monolayer and metal, this raises the mean to 39.9 K. A metal lying on top of the monolayer also has an interface conductance \(G_c\). With the metal at the sink temperature, the covered film loses heat through \(1/R+G_c\) per area, so (4) gives \(r=1/\sqrt{K(1/R+G_c)}\). For \(G_c=15\) MW/m²/K, an assumed value equal to \(G\), the mean is 46.5 K. This interface can therefore matter more than conduction in the metal. The contacts are treated here as heat sinks only, but in a real device they also generate heat. An electrical contact resistance of 0.5 kΩ·µm, an assumed value, dissipates \(200^2\times0.5\times10^{-3}=20\) W/m per contact at this current. A Seebeck coefficient of 200 µV/K gives Peltier heat of about 12 W/m, with opposite signs at the two contacts. Both are comparable with the 34.5 W/m that each ideal contact removes, and neither is included in the rises above.

**Silicon.** If all the heat entered a silicon half-space uniformly under the channel, the mean surface rise there would be 1.8 K for \(k_{Si}=140\) W/m/K. This small rise falls off only logarithmically with distance, so it matters for the tail. A line source of length \(W\) warms the surface of the half-space at distance \(x\) from its middle by \(P'\,\mathrm{arsinh}(W/2x)/(\pi k_{Si})\). For \(W=5\) µm and \(x=5L=264\) nm this is 0.0067 K per W/m, more than the 0.0056 K per W/m left in the slowest mode on 30 nm of oxide. On a real wafer the decay with length \(L\) is therefore hidden by the silicon beyond a few \(L\).

**Temperature and electrons.** If \(k\) falls as \(1/T\), evaluating it at the mid-channel temperature of 352 K gives \(L_H=48.0\) nm, 8 % shorter. The Wiedemann-Franz law with the Lorenz number of a metal gives an electronic sheet conductance of 0.44 nW/K, 1.4 % of \(K\), which would lengthen \(L_H\) by 0.7 %. Electrons in a semiconductor channel need not be strongly degenerate, so this is only an order of magnitude. Black-body radiation is below one millionth of the oxide loss.

## 8. Beside a real device

Supported MoS₂ monolayers have conductivities of some tens of W/m/K, and both \(k\) and \(G\) depend on the sample and its preparation. Halving \(G\) at fixed \(k\) gives \(R=154.8\) m²K/GW and \(L_H=69\) nm, a larger shift than any correction to the length in Section 7. In the constant-property model the heating power scales the temperatures but not \(L_H\). Oxides of 90 and 300 nm break the assumption of vertical oxide flow, which moves the far-field length from 63.5 to 77.4 nm and from 92.9 to 205.6 nm respectively. These are decay lengths over an isothermal sink; on silicon the exponential holds only within a few \(L\) of the source. For such oxides (9) gives the decay of the slowest mode, and (8) should be used near a line source. The length \(L\) must not be put in place of \(L_H\) in (5) or (6): for the 300 nm channel at the same \(p\) on 300 nm of oxide, (5) gives a mean rise of 80 K with \(L_H\) and 27 K with \(L\), whereas the solution with sideways flow is near 59 K. Such a channel needs the full conductance (7). The numerical output below lists the main computed values.

## Computed results

```
INPUTS (rough typical values, monolayer MoS2 on SiO2/Si)
k = 50 W/m/K, t = 0.615 nm, K = 30.75 nW/K
G = 15 MW/m2/K, k_ox = 1.4 W/m/K, d = 30 nm, T0 = 300 K
channel 300 nm long, 5000 nm wide, 200 uA/um, 1.0 V
LOCAL HEALING LENGTH
interface resistance 1/G = 66.67 m2K/GW
oxide resistance d/k_ox = 21.43 m2K/GW
total R = 88.10 m2K/GW, 1/R = 11.35 MW/m2/K
L_H = 52.05 nm = 0.0520 um
sensitivity dlnL_H/dlnG = -0.378
SIDEWAYS CONDUCTION IN THE OXIDE (line source on the film)
d = 30 nm: L_H = 52.0 nm, root L = 52.8 nm, grid L = 52.8 nm
   slowest-mode share at source = 0.990, source theta / local value = 0.992
   expanded formula L = 52.74 nm, root L = 52.82 nm
d = 90 nm: L_H = 63.5 nm, root L = 77.4 nm, grid L = 77.3 nm
   slowest-mode share at source = 0.749, source theta / local value = 0.946
d = 300 nm: L_H = 92.9 nm, root L = 205.6 nm, grid L = 205.6 nm
   slowest-mode share at source = 0.411, source theta / local value = 0.794
HEATED CHANNEL, ENDS AT T0, d = 30 nm
p = 666.7 MW/m2, plateau pR = 58.73 K, u = 2.882
mid rise = 52.17 K, mean rise = 38.48 K
heat leaving by contacts = 34.5 % (grid 34.5 %)
same p, length 100 nm: mean/plateau = 0.225
same p, length 1000 nm: mean/plateau = 0.896
NEGLECTED EFFECTS FOR THE 300 nm CHANNEL
oxide spreading: mid rise 51.94 K, mean rise 38.29 K
phonon free path 15 nm: interior decay length 51.52 nm
   contact slip = 0.818 free paths = 12.3 nm, mean rise 42.32 K
metal contacts (50 nm, 100 W/m/K): mean rise 39.94 K
silicon spreading (k = 140 W/m/K): 2.75 m2K/GW, at most 1.83 K
k falling as 1/T: L_H at 352 K = 48.0 nm
electronic sheet conductance = 0.440 nW/K (1.43 % of K)
black-body radiation = 6.12 W/m2/K (5.4e-07 of 1/R)
```
